# Plastic Limit Pressure of a Hollow Sphere and Void Closure

Two errors threaten an estimate of the pressure that crushes a porous film. The first is to take the pressure at which the pore wall begins to yield as its strength. For a hollow sphere under uniform pressure with a quarter of the volume empty, this underestimates the load the wall can carry by a factor of 1.85 when changes of shape are neglected, and by 2.2 to 2.3 once the elastic shrinkage of the example below is included; for the spherical substrate-bonded cell treated later, which first yields near 0.38 GPa, the small-strain factor is about 2.0 to 2.2. These factors belong to spherical cells; other pore arrangements can collapse at a lower load. The second is to take the pressure at which the whole wall yields as the pressure at which the pore disappears. At that pressure the pore is still open, and as long as it stays spherical, closing it further takes a higher pressure. The theorem below separates the three events: first yield, yield of the whole wall, and closure.

## Setting and assumptions

A sphere of outer radius $b$ contains a concentric void of radius $a$. The void fraction is $f=(a/b)^3$. Tension is positive, and the external pressure $p$ is positive in compression, so that

$$\sigma_r(a)=0,\qquad \sigma_r(b)=-p .$$

The wall is homogeneous and isotropic, with Young's modulus $E$, Poisson ratio $\nu$, bulk modulus $K$ and shear modulus $G$. It is elastic up to the von Mises yield stress $Y$ and then flows without hardening and without plastic volume change. Loading is slow, and the wall does not buckle. Until part (d) of the theorem, changes of shape are neglected in the equilibrium equations.

**Theorem.**

(a) Yield begins at the void surface, at $p_y=\tfrac23Y(1-f)$.

(b) As $p$ rises further, a plastic zone $a<r<c$ spreads outward, with
$$p(c)=2Y\ln\frac ca+\frac23Y\left(1-\frac{c^3}{b^3}\right).$$

(c) The whole wall is plastic at
$$p_L=\frac23\,Y\ln\frac1f ,$$
and no stress field that is in equilibrium and within yield, spherical or not, can carry a larger pressure.

(d) If the deformation is large, the void stays spherical and the whole wall flows, the same formula holds with $f$ replaced by the current void fraction. The pressure therefore grows without limit as a spherical void closes.

## Lemma 1: equilibrium and yield

*In spherical symmetry,*
$$\frac{d\sigma_r}{dr}+\frac{2(\sigma_r-\sigma_\theta)}{r}=0,\qquad \sigma_{eq}=|\sigma_r-\sigma_\theta| .$$

*Proof.* Cut a thin shell between $r$ and $r+dr$ in half. The radial stress on a hemisphere of radius $r$ has the resultant $\pi r^2\sigma_r$ along the axis. The difference between the two hemispheres is balanced by the hoop stress on the cut ring, of area $2\pi r\,dr$:
$$d(\pi r^2\sigma_r)=2\pi r\,\sigma_\theta\,dr .$$
Expanding the left side and dividing by $\pi r^2dr$ gives the first equation. The principal stresses are $\sigma_r,\sigma_\theta,\sigma_\theta$, so
$$\sigma_{eq}^2=\tfrac12\left[(\sigma_r-\sigma_\theta)^2+0+(\sigma_\theta-\sigma_r)^2\right]=(\sigma_r-\sigma_\theta)^2.\ \blacksquare$$

Adding a uniform pressure to all three stresses does not change $\sigma_{eq}$. A solid sphere under external pressure therefore never yields in this model; the void creates the stress difference.

## Lemma 2: the elastic wall

*Before yield,* $\sigma_r-\sigma_\theta=\dfrac{3p}{2(1-f)}\left(\dfrac ar\right)^3$.

*Proof.* Try the displacement $u=Ar+B/r^2$. The strains are $\varepsilon_r=u'=A-2B/r^3$ and $\varepsilon_\theta=u/r=A+B/r^3$, with volume strain $3A$. Hooke's law gives
$$\sigma_r=3KA-\frac{4GB}{r^3},\qquad \sigma_\theta=3KA+\frac{2GB}{r^3}.$$
Then $\sigma_r'=12GB/r^4$ and $2(\sigma_r-\sigma_\theta)/r=-12GB/r^4$, so equilibrium holds. Subtracting the boundary conditions gives
$$-p=\sigma_r(b)-\sigma_r(a)=4GB\left(\frac1{a^3}-\frac1{b^3}\right)=\frac{4GB}{a^3}(1-f).$$
Hence $4GB=-pa^3/(1-f)$. Inserting this into $\sigma_r-\sigma_\theta=-6GB/r^3$ proves the lemma. $\blacksquare$

The difference is largest at $r=a$. Setting it equal to $Y$ there gives $p_y=\tfrac23Y(1-f)$, which is part (a).

## Proof of part (b)

In the plastic zone $\sigma_r-\sigma_\theta=Y$, with the sign inherited from Lemma 2. Equilibrium becomes $\sigma_r'=-2Y/r$, and with $\sigma_r(a)=0$
$$\sigma_r=-2Y\ln\frac ra,\qquad a\le r\le c .$$
Outside $c$ the elastic form of Lemma 2 still holds, with new constants. The material at $c$ is just at yield, so $-6GB/c^3=Y$, or $4GB=-\tfrac23Yc^3$. Across the elastic zone
$$\sigma_r(c)-\sigma_r(b)=-4GB\left(\frac1{c^3}-\frac1{b^3}\right)=\frac23Y\left(1-\frac{c^3}{b^3}\right).$$
Since $\sigma_r(c)=-2Y\ln(c/a)$ and $p=-\sigma_r(b)$, the stated $p(c)$ follows. Its slope is
$$\frac{dp}{dc}=\frac{2Y}{c}\left(1-\frac{c^3}{b^3}\right)>0\quad(c<b),$$
so the front moves outward as the pressure rises.

The plastic flow must also have the sign of the stress difference. At fixed $r$ in the plastic zone the stress no longer changes with $c$, so further strain there is purely plastic and conserves volume. Its hoop part has the form $D/r^3$, and its radial part is $-2D/r^3$. Displacement and strain are continuous at the front, so $D/c^3=dA/dc+c^{-3}dB/dc$, with $A$ and $B$ those of the elastic zone. From $\sigma_r(b)=-p$,
$$3KA=-p+\frac{4GB}{b^3}=-2Y\ln\frac ca-\frac23Y,\qquad B=-\frac{Yc^3}{6G}.$$
Both decrease with $c$, hence $D<0$. The radial minus the hoop plastic strain then grows, as required. $\blacksquare$

## Proof of part (c)

Setting $c=b$ removes the second term of $p(c)$. Since $b/a=f^{-1/3}$,
$$p_L=2Y\ln\frac ba=\frac23Y\ln\frac1f .$$

To show that no other stress field does better, take the volume-conserving flow $v_r=-C/r^2$ with $C>0$. Its strain rates are $2C/r^3$ radially and $-C/r^3$ in the two hoop directions. The equivalent rate is
$$\dot\varepsilon_{eq}=\sqrt{\tfrac23\,\dot\varepsilon:\dot\varepsilon}=\frac{C}{r^3}\sqrt{\tfrac23(4+1+1)}=\frac{2C}{r^3}.$$
For any stress with deviator $s$, a volume-conserving flow obeys
$$\sigma:\dot\varepsilon=s:\dot\varepsilon\le|s||\dot\varepsilon|=\sqrt{\tfrac23}\,\sigma_{eq}\sqrt{\tfrac32}\,\dot\varepsilon_{eq}\le Y\dot\varepsilon_{eq}.$$
Suppose that some equilibrium field within yield carries the pressure $p$. By virtual work, the external power equals the internal power:
$$p\,4\pi b^2\frac{C}{b^2}=\int\sigma:\dot\varepsilon\,dV\le\int_a^bY\frac{2C}{r^3}4\pi r^2dr=8\pi CY\ln\frac ba .$$
Dividing by $4\pi C$ gives $p\le2Y\ln(b/a)=p_L$. $\blacksquare$

The converse is also useful. Let $\sigma_L$ be the fully plastic field at $p_L$. For any volume-conserving flow of the wall, virtual work gives
$$p_L\oint(-v\cdot n)\,dS=\int\sigma_L:\dot\varepsilon\,dV\le\int Y\dot\varepsilon_{eq}\,dV. \tag{1}$$
Below $p_L$ the load thus supplies less power than plastic flow would dissipate, and no small-deformation mechanism can run, whatever its shape.

**Remark (limits).** The reserve beyond first yield is $p_L/p_y=\ln(1/f)/(1-f)$. It tends to 1 for a thin wall, which yields almost at once throughout. There $1-f\approx3t/b$ for thickness $t$, so $p_L\approx2Yt/b$, the membrane result; but a thin shell may buckle first, and then the theorem does not apply. For $f\to0$ the limit pressure diverges logarithmically, while $p_y$ tends to $\tfrac23Y$.

## Proof of part (d), and the work of closure

Write equilibrium in the current shape, with true stress (force per current area). Lemma 1 is unchanged, and a wall that flows throughout has $\sigma_r-\sigma_\theta=Y$. Integrating between the current radii gives
$$p=\frac23Y\ln\frac1{f_{now}} . \tag{2}$$
As $f_{now}\to0$ this diverges. $\blacksquare$

Held at constant pressure, a spherical collapse therefore stops. The divergence depends on the spherical shape. Take a void flattened inside a sphere of radius $a_0$, let the two caps in $r<a_0$ approach each other rigidly, each at speed $U$, let $v_r=-U|\cos\theta|\,a_0^2/r^2$ outside, and add the slip dissipation $Y/\sqrt3$ per unit area and slip rate on $r=a_0$. This mechanism bounds the collapse pressure by a value that stays finite as the gap vanishes: about 1.41 GPa for $a_0=1$ nm with the yield stress and solid volume of the example below. For the spherical void the pressure diverges. For a wall whose elastic strain can be neglected, the work of closure is nevertheless finite. Neglect elastic strain, so that the solid volume $V_s$ is fixed and the total volume is $V=V_s/(1-\phi)$ at void fraction $\phi$. Then $dV=V_s\,d\phi/(1-\phi)^2$, and
$$\frac W{V_s}=\frac23Y\int_0^f\frac{\ln(1/\phi)}{(1-\phi)^2}d\phi .$$
Integrate by parts, using $\phi/(1-\phi)$ as the antiderivative of $(1-\phi)^{-2}$:
$$\frac W{V_s}=\frac23Y\left[\frac{f\ln(1/f)}{1-f}+\int_0^f\frac{d\phi}{1-\phi}\right]=\frac23Y\left[\frac{f\ln(1/f)}{1-f}-\ln(1-f)\right].$$
The boundary term at $\phi=0$ vanishes because $\phi\ln\phi\to0$.

## Worked example: a nanometre pore in a low-k film

Take $f=0.25$, $a=1$ nm, $Y=0.8$ GPa, $E=16$ GPa and $\nu=0.25$. Then $b=1/0.25^{1/3}=1.587$ nm, and
$$p_y=\tfrac23(0.8)(0.75)=0.40\ \text{GPa},\qquad p_L=\tfrac23(0.8)(1.3863)=0.739\ \text{GPa}.$$
At the limit the hoop stress is $-0.80$ GPa at the void and $-0.739-0.80=-1.54$ GPa at the outer face. The outer face carries the larger stresses, but the difference $\sigma_r-\sigma_\theta$ is 0.80 GPa at both.

Parts (b) and (c) were tested by a radial finite-element calculation that imposes an outer contraction and lets each element yield when it must. With $Y$, $E$ and $\nu$ fixed, its plateau pressures for $f=0.05$, $0.25$ and $0.50$ are 1.598, 0.739 and 0.370 GPa, in agreement with $p_L$ to within 0.1%, and while the front advances the pressure follows $p(c)$ to within one element.

By (2), an incompressible wall around a void that stays spherical needs 1.23 GPa at a void fraction of 0.10 and 2.46 GPa at 0.01. Below a void fraction of about 0.07 these pressures exceed the 1.41 GPa bound given above for a flattened void, so they depend on the spherical shape being kept. With elastic strain neglected, the closure work per solid volume is $0.533\,(0.462+0.288)=0.400$ GPa, or 2.50 eV/nm$^3$. For $E=16$ GPa this neglect is not small. With the two finite-strain elastic laws described below, the work done by a void fraction of 0.01 is already about 0.51 and 0.56 GPa, against 0.37 GPa without elastic strain. It keeps rising as the growing pressure compresses the solid.

## Remarks on what the theorem neglects

**Elastic shrinkage.** Hooke's law at the outer face, with $\sigma_r=-p_L$ and $\sigma_\theta=-p_L-Y$, gives the hoop strain at full yield:
$$\varepsilon_\theta(b)=\frac{(1-\nu)\sigma_\theta-\nu\sigma_r}{E}=-\frac{(1-2\nu)p_L+(1-\nu)Y}{E}.$$
Here this is $-(0.370+0.600)/16=-6.1\%$, which is too large for the change of shape to be ignored. A finite-element calculation with Kirchhoff stress linear in logarithmic strain and yield in true stress finds a void fraction of 0.186 and a pressure of 0.898 GPa at the first load step with the whole wall yielded; without load steps the values are 0.187 and 0.894 GPa, 21% above $p_L$, as (2) gives for the smaller void. At these strains the choice of elastic law matters: with true stress linear in logarithmic strain, full yield comes at 0.176 and 0.925 GPa, 25% above $p_L$. When the pressure passes 0.739 GPa, the void fraction is still 0.219 (0.217 with the second law). At the end of the run it is 0.064 and the pressure is 1.46 GPa, again in agreement with (2).

**A film bonded to its substrate.** Such a film cannot contract sideways. Model it by a cell whose outer face moves with $v=(0,0,-3\kappa z)$, where $\kappa>0$ is a rate, and let $p_f$ be the least dissipation divided by $3\kappa V$, the volume swept per unit time. Inequality (1) gives $p_f\ge p_L$. For an upper bound, add a uniform flow to the radial one:
$$v=-\kappa\frac{b^3}{r^2}\hat r+2\kappa\left(\frac x2,\frac y2,-z\right).$$
At $r=b$ the first term is $-\kappa(x,y,z)$, and the sum is the required motion. With $w=r^3/b^3$ and $n=\hat r$, the strain rates of the two terms are $(\kappa/w)(3nn-I)$ and $\kappa\,\mathrm{diag}(1,1,-2)$. Their squares are $6\kappa^2/w^2$ and $6\kappa^2$. Their product is $(3\kappa^2/w)(1-3\cos^2\theta)=-6\kappa^2P_2/w$, where $P_2=(3\cos^2\theta-1)/2$. Therefore
$$\dot\varepsilon_{eq}=\kappa\sqrt{\frac4{w^2}+4-\frac{8P_2}{w}},\qquad p_f\le\frac Y3\int_f^1\left\langle\sqrt{\frac4{w^2}+4-\frac{8P_2}{w}}\right\rangle dw,$$
with the average taken over directions. The integral gives 0.833 GPa. The pressure $p_f$ of this cell thus lies between 0.739 and 0.833 GPa, at most 13% above $p_L$. Both bounds belong to this cell, whose face is forced to move as in a uniform strain; they do not bound a film. Take instead a cylindrical cell with the same void fraction, height equal to its diameter, flat ends and no sideways motion of its wall, so that the flow is free to concentrate between neighbouring pores. A numerically optimised volume-conserving flow then gives an upper bound of 0.58 GPa, 22% below $p_L$; the bound is 0.70 and 0.48 GPa for heights of 0.8 and 1.2 diameters.

**Pressure-dependent yield.** Glasses may resist shear more strongly under pressure. Let $\sigma_{eq}=Y+\mu(P-Y/3)$, where $P$ is the mean pressure; $Y$ is then the yield stress in uniaxial compression, where $P=Y/3$. Write $q=-\sigma_r$ and $s=\sigma_r-\sigma_\theta$, so that $P=q+\tfrac23s$. Solving the yield condition for $s$ gives
$$s=A_\mu+B_\mu q,\qquad A_\mu=Y\frac{1-\mu/3}{1-2\mu/3},\qquad B_\mu=\frac{\mu}{1-2\mu/3}.$$
Equilibrium, $dq/dr=2(A_\mu+B_\mu q)/r$ with $q(a)=0$, integrates to $\ln(1+B_\mu q/A_\mu)=2B_\mu\ln(r/a)$. At $r=b$,
$$p=\frac{A_\mu}{B_\mu}\left(f^{-2B_\mu/3}-1\right),$$
which returns to $p_L$ as $\mu\to0$. For an assumed $\mu=0.2$ it gives 0.888 GPa, an increase of 20%. If $Y$ is instead the yield stress at zero mean pressure, the increase is 29%. The sign of $\mu$ is also an assumption: $\mu=-0.2$ lowers the pressure by 13%. Permanent densification under pressure, which silicate glasses can show, lies outside this model.

**Surface tension.** A tension $\gamma$ in the void surface pulls the wall inward. Across a great circle, $2\pi a\gamma=\pi a^2\sigma_r(a)$, so $\sigma_r(a)=2\gamma/a$ replaces zero, and the limit pressure falls to $p_L-2\gamma/a$. A rough $\gamma=0.05$ N/m gives a pull of 0.10 GPa and a limit of 0.64 GPa, 14% lower. In this continuum model surface tension also removes the divergence in part (d). At fixed solid volume, $2Y\ln(b/a)-2\gamma/a$ has its maximum where $a(1-a^3/b^3)=\gamma/Y$, here at 0.0625 nm. This is not the radius at which the void closes unaided: the required external pressure is still positive there, and merely begins to fall as the void shrinks further. The radius is below atomic size, so the maximum has no literal meaning.

These corrections were computed one at a time and should not simply be added.

## The model beside a real film

The parameters are round values meant for a porous organosilicate glass, whose stiffness is roughly of order 10 GPa. The yield stress of the pore wall is the least certain input; at fixed $f$, $p_L$ changes in proportion to it, including any softening on heating. Real pores are neither equal spheres nor isolated. The cylindrical cell above shows that the arrangement of pores alone can bring collapse below $p_L$, by 22% or more for that cell, so $p_L$ is not a lower bound for a film; irregular pores were not computed. The wall here is 0.59 nm thick, under four Si–O bond lengths, so a continuum yield stress is itself an extrapolation. Among the effects sized for the spherical cell, elastic shrinkage (21% to 25%, depending on the finite-strain elastic law) and pressure-dependent yield at the assumed $\mu$ (20%, or 29% with the other calibration of $Y$) move the result most for these inputs; their order depends on the value chosen for $\mu$, on that calibration and on that law.

A rough polishing pressure of 20 kPa is smaller than $p_L$ by a factor of about $4\times10^4$. This is not a safety margin, because polishing also applies shear and concentrated contact loads, and the theorem says nothing about cracking or delamination. Water drying from a connected, fully wetted pore is a closer comparison. If the meniscus radius equals the pore radius and the surface tension is roughly 0.07 N/m, the suction is $2(0.07)/1=0.14$ GPa. That is 19% of $p_L$ and below the first-yield pressure of 0.40 GPa, so in this model drying alone leaves the wall elastic. A pore that drains through a narrower neck sees a larger suction; the formula reaches 0.40 GPa at a meniscus radius of 0.35 nm, a size at which a continuum meniscus is doubtful.

## Computed results

```
Void fraction f: 0.25
Wall yield stress Y: 0.80 GPa
Wall Young's modulus E: 16.0 GPa
Wall Poisson ratio: 0.25
Pore radius a: 1.00 nm
Outer radius b: 1.587 nm
Wall thickness: 0.587 nm
Rough Si-O bond length: 0.16 nm
Wall thickness in bond lengths: 3.7
ln(1/f): 1.3863
First-yield pressure: 0.4000 GPa
Limit pressure, formula: 0.7394 GPa
Limit pressure / first-yield pressure: 1.848
f=0.05: finite elements 1.5980 GPa, formula 1.5977 GPa
f=0.25: finite elements 0.7394 GPa, formula 0.7394 GPa
f=0.50: finite elements 0.3697 GPa, formula 0.3697 GPa
Hoop stress at void, limit state: -0.8000 GPa
Radial stress at outer face, limit state: -0.7394 GPa
Hoop stress at outer face, limit state: -1.5394 GPa
Outer contraction at full yield, formula: 6.06 %
Outer contraction at full yield, elements: 6.1 %
Pressure at current void fraction 0.100: 1.228 GPa
Pressure at current void fraction 0.010: 2.456 GPa
Pressure at current void fraction 0.001: 3.684 GPa
Closure work per solid volume: 2.50 eV/nm^3
Large strain: void fraction left at formula pressure: 0.219
Large strain: void fraction at full yield: 0.186
Large strain: pressure at full yield: 0.898 GPa
Large strain: change from formula: +21.4 %
Large strain: contraction at full yield: 5.7 %
Large strain: last void fraction computed: 0.064
Large strain: last pressure, elements: 1.463 GPa
Current-void formula there: 1.462 GPa
Bonded film, upper bound: 0.833 GPa
Bonded film bound, change from formula: +12.6 %
Yield-pressure slope mu, rough: 0.20
Pressure-dependent yield, limit pressure: 0.888 GPa
Pressure-dependent yield, change: +20.0 %
Solid surface tension, rough: 0.05 N/m
Surface-tension pull 2*gamma/a: 0.100 GPa
Limit pressure with this pull, elements: 0.639 GPa
Surface tension, change from formula: -13.5 %
Void radius for unaided closure: 0.0625 nm
Estimate gamma/Y of that radius: 0.0625 nm
Water surface tension, rough: 0.07 N/m
Water suction in wetted pore: 0.140 GPa
Water suction / limit pressure: 0.189
Polishing pressure, rough: 20 kPa
Limit pressure / polishing pressure: 3.70e+04
```
